# Growth of a Clamped Circular Blister under Pressure or Volume Control: a program that tests the result

```python
"""Circular clamped-plate blister: energy release rate G per detached area.
Result under test, for radius a, bending stiffness D, pressure p, volume V:
    fixed p:  G = p^2 a^4 / (128 D)
    fixed V:  G = 288 D V^2 / (pi^2 a^8)
Units inside the program: length um, stress MPa. Then MPa*um = J/m^2,
and MPa*um^3 = pJ. The plate energy is minimised in a polynomial basis, and
G is obtained from energy differences between neighbouring radii.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial
from scipy.constants import e as charge
from scipy.optimize import brentq
from scipy.special import kve

pi = np.pi
# Inputs: chosen geometry and load, rough typical material values
h = 10.0                  # film thickness, um
a0 = 300.0                # blister radius, um
p0 = 0.15                 # excess pressure, MPa
gamma = 0.05              # interface energy, J/m^2
c11, c12, c44 = 166e3, 64e3, 80e3   # silicon elastic constants, MPa
bulk_water = 2200.0       # bulk modulus of water, MPa
line_volume = 1e9         # supply line volume, um^3 (1 microlitre)
prestress = 10.0          # tensile film stress, MPa
softening = 6e-5          # fractional modulus loss of silicon per kelvin
warming = 100.0           # temperature rise, K

# Plane-stress stiffnesses of a (001) film and their direction averages
q11 = c11 - c12**2 / c11
q12 = c12 - c12**2 / c11
q66 = c44
B = (6*q11 + 2*q12 + 4*q66) / 8
nu = (2*q11 + 6*q12 - 4*q66) / 8 / B
D = B * h**3 / 12

# The cubic plate operator acting on the clamped shape must be uniform
X, Y, A, S11, S12, S66 = sp.symbols("X Y A S11 S12 S66", positive=True)
shape = (A**2 - X**2 - Y**2)**2
operator = (S11*(sp.diff(shape, X, 4) + sp.diff(shape, Y, 4))
            + 2*(S12 + 2*S66)*sp.diff(shape, X, 2, Y, 2))
average = (6*S11 + 2*S12 + 4*S66) / 8
assert sp.simplify(operator - 64*average) == 0

# Variational plate: basis vanishes with its slope at the rim
nodes, gauss = np.polynomial.legendre.leggauss(30)
rho = (nodes + 1) / 2
gauss = gauss / 2
rim = Polynomial([1, 0, -1])
lift = [rim**2 * Polynomial([0]*(2*j) + [1]) for j in range(4)]
slide = [rim * Polynomial([0]*(2*j + 1) + [1]) for j in range(5)]


def plate(a, p, stress=0.0, stretching=False):
    """Return potential energy, volume and rim curvature at equilibrium."""
    r = a * rho
    area = 2*pi*r*a*gauss
    f = np.array([b(rho) for b in lift])
    f1 = np.array([b.deriv()(rho) for b in lift]) / a
    f2 = np.array([b.deriv(2)(rho) for b in lift]) / a**2
    lap = f2 + f1/r
    cross = (f2*area) @ (f1/r).T
    bend = D*((lap*area) @ lap.T - (1 - nu)*(cross + cross.T))
    load = f @ area
    g1 = np.array([b.deriv()(rho) for b in slide]) / a
    g0 = np.array([b(rho) for b in slide]) / r
    mixed = (g1*area) @ g0.T
    plane = ((g1*area) @ g1.T + (g0*area) @ g0.T
             + nu*(mixed + mixed.T))
    tension = stress*h*np.ones_like(r)
    stretch_energy = 0.0
    for _ in range(40 if stretching else 1):
        coef = np.linalg.solve(bend + (f1*area*tension) @ f1.T, p*load)
        slope = coef @ f1
        if stretching:
            source = -((g1 + nu*g0)*area) @ (slope**2/2)
            u = np.linalg.solve(plane, source)
            er = u @ g1 + slope**2/2
            et = u @ g0
            tension = stress*h + B*h*(er + nu*et)
            stretch_energy = B*h/2*np.sum(
                area*(er**2 + et**2 + 2*nu*er*et))
    volume = load @ coef
    energy = (coef @ bend @ coef/2 + stress*h/2*np.sum(area*slope**2)
              + stretch_energy - p*volume)
    curvature = sum(c*b.deriv(2)(1.0) for c, b in zip(coef, lift)) / a**2
    return energy, volume, curvature


def per_area(energy, a, step=1e-3):
    """Minus the derivative of an energy with respect to detached area."""
    lo, hi = a*(1 - step), a*(1 + step)
    return -(energy(hi) - energy(lo)) / (pi*(hi**2 - lo**2))


def release_p(a, p, **options):
    return per_area(lambda x: plate(x, p, **options)[0], a)


def strain_energy_at_volume(a, volume):
    p = volume / plate(a, 1.0)[1]
    energy, v, _ = plate(a, p)
    return energy + p*v


def release_v(a, volume):
    return per_area(lambda x: strain_energy_at_volume(x, volume), a)


def log_slope(function, a, step=0.01):
    lo, hi = a*(1 - step), a*(1 + step)
    return np.log(function(hi)/function(lo)) / np.log(hi/lo)


# Derived formulas
def G_pressure(a, p):
    return p**2 * a**4 / (128*D)


def G_volume(a, v):
    return 288*D*v**2 / (pi**2 * a**8)


V0 = pi*p0*a0**6 / (192*D)
w0 = p0*a0**4 / (64*D)
G0 = G_pressure(a0, p0)
kappa = p0*a0**2 / (8*D)
edge_stress = 6*D*kappa / h**2

# Main tests
_, V_num, kappa_num = plate(a0, p0)
assert abs(V_num/V0 - 1) < 1e-8
assert abs(abs(kappa_num)/kappa - 1) < 1e-7
assert abs(D*kappa_num**2/2/G0 - 1) < 1e-6
for radius in (200.0, 300.0, 450.0):
    assert abs(release_p(radius, p0)/G_pressure(radius, p0) - 1) < 1e-4
    assert abs(release_v(radius, V0)/G_volume(radius, V0) - 1) < 1e-4
span = np.log(450.0/200.0)
exp_p = np.log(release_p(450.0, p0)/release_p(200.0, p0)) / span
exp_v = np.log(release_v(450.0, V0)/release_v(200.0, V0)) / span
assert abs(exp_p - 4) < 1e-4 and abs(exp_v + 8) < 1e-4

# Onset, arrest, and the bound on inertial overshoot, all for a rigid clamp
a_crit = (128*D*gamma/p0**2)**0.25
a_stop = a0*(G0/gamma)**0.125
assert abs(release_p(a_crit, p0)/gamma - 1) < 1e-4
assert abs(release_v(a_stop, V0)/gamma - 1) < 1e-4
U0 = p0*V0/2
a_over = brentq(lambda x: U0 - strain_energy_at_volume(x, V0)
                - gamma*pi*(x**2 - a0**2), a_stop, 2*a0)

# Water stored in the supply line
C0 = V0/p0
C_line = line_volume/bulk_water


def line_exponent(c_line):
    return 4 - 12*C0/(C0 + c_line)


def release_line(a, c_line):
    total = p0*(C0 + c_line)
    return per_area(lambda x: total**2/2/(plate(x, 1.0)[1] + c_line), a)


for c_line in (0.1*C0, C_line, 2*C0, 20*C0):
    measured = log_slope(lambda x: release_line(x, c_line), a0)
    assert abs(measured - line_exponent(c_line)) < 5e-3
line_limit = 2*C0*bulk_water

# Substrate give, estimated with the bonded film on springs matched to a
# half-space. The springs are somewhat too soft: full elasticity, with film and
# substrate of one isotropic material, changes G by about +11 % and -14 %.
decay = (B/(2*D))**(1/3)   # solves D*q^4 = B*q/2


def soft_compliance(a, q):
    """Blister volume per pressure; q^4 is spring stiffness over D."""
    root = np.exp(1j*pi/4)
    z = q*a*root
    s = -q*root*kve(1, z)/kve(0, z)
    unit = 1/(64*D)
    matrix = np.array([[1, a**2, -1, 0],
                       [0, 2*a, -s.real, s.imag],
                       [0, 4, 0, q**2],
                       [0, 0, q**2*s.imag, q**2*s.real]])
    right = -unit*np.array([a**4, 4*a**3, 16*a**2, 32*a])
    c0, c2, _, _ = np.linalg.solve(matrix, right)
    return 2*pi*(unit*a**6/6 + c0*a**2/2 + c2*a**4/4)


def soft_p(a, q=decay):
    return per_area(lambda x: -p0**2*soft_compliance(x, q)/2, a)


def soft_v(a, q=decay):
    return per_area(lambda x: V0**2/2/soft_compliance(x, q), a)


assert abs(soft_p(a0, 100.0)/G0 - 1) < 1e-3
assert abs(soft_v(a0, 100.0)/G0 - 1) < 1e-3
soft_exp_p = log_slope(soft_p, a0)
soft_exp_v = log_slope(soft_v, a0)

# Film stretching: while small, the correction scales with pressure squared
stretch = release_p(a0, p0, stretching=True)/release_p(a0, p0) - 1
half = (release_p(a0, p0/2, stretching=True)
        / release_p(a0, p0/2) - 1)
assert stretch < 0 and abs(stretch/half/4 - 1) < 0.1
tense = release_p(a0, p0, stress=prestress)/release_p(a0, p0) - 1

# Anisotropy: the local rim value follows the radial bending stiffness
angle = np.linspace(0, 2*pi, 720, endpoint=False)
c2, s2 = np.cos(angle)**2, np.sin(angle)**2
radial = q11*(c2**2 + s2**2) + 2*(q12 + 2*q66)*c2*s2
G_rim = radial*h**3/12*kappa_num**2/2
assert abs(G_rim.mean()/release_p(a0, p0) - 1) < 1e-4
warm = 1/(1 - softening*warming) - 1

to_ev = 1e-20/charge       # J/m^2 to eV/angstrom^2
a1 = 1.1*a0
print(f"film thickness h            {h:.0f} um")
print(f"blister radius a            {a0:.0f} um")
print(f"excess pressure p           {p0:.2f} MPa")
print(f"interface energy            {gamma:.3f} J/m^2")
print(f"silicon C11, C12, C44       {c11/1e3:.0f}, {c12/1e3:.0f}, "
      f"{c44/1e3:.0f} GPa")
print(f"averaged plate modulus B    {B/1e3:.1f} GPa")
print(f"averaged Poisson ratio      {nu:.3f}")
print(f"bending stiffness D         {D*1e-6:.2f} uJ")
print(f"blister volume V            {V0:.4g} um^3")
print(f"central deflection w0       {w0:.3f} um")
print(f"ratio w0/h                  {w0/h:.3f}")
print(f"ratio h/a                   {h/a0:.4f}")
print(f"strain energy               {U0*1e-3:.2f} nJ")
print(f"edge bending stress         {edge_stress:.0f} MPa")
print(f"G at start                  {G0:.4f} J/m^2")
print(f"G at start, converted       {G0*to_ev:.5f} eV/A^2")
print(f"radius after 10% growth     {a1:.0f} um")
print(f"G there, fixed pressure     {G_pressure(a1, p0):.4f} J/m^2")
print(f"G there, fixed volume       {G_volume(a1, V0):.4f} J/m^2")
print(f"computed exponent, fixed p  {exp_p:.4f}")
print(f"computed exponent, fixed V  {exp_v:.4f}")
print(f"critical radius, fixed p    {a_crit:.1f} um")
print(f"arrest radius, fixed V      {a_stop:.1f} um")
print(f"overshoot bound, fixed V    {a_over:.1f} um")
print("Neglected effects")
print(f"root give: G at fixed p     {100*(soft_p(a0)/G0 - 1):+.1f} %")
print(f"root give: G at fixed V     {100*(soft_v(a0)/G0 - 1):+.1f} %")
print(f"root give: exponent, p      {soft_exp_p:.2f}")
print(f"root give: exponent, V      {soft_exp_v:.2f}")
print(f"stretching: G at fixed p    {100*stretch:+.2f} %")
print(f"assumed film prestress      {prestress:.0f} MPa")
print(f"prestress: G at fixed p     {100*tense:+.1f} %")
print(f"rim G, lowest vs mean       {100*(G_rim.min()/G0 - 1):+.1f} %")
print(f"rim G, highest vs mean      {100*(G_rim.max()/G0 - 1):+.1f} %")
print(f"assumed modulus loss        {softening*1e6:.0f} ppm/K")
print(f"assumed temperature rise    {warming:.0f} K")
print(f"warming: G at fixed p       {100*warm:+.2f} %")
print(f"water bulk modulus          {bulk_water/1e3:.1f} GPa")
print(f"supply line volume          {line_volume/1e9:.1f} uL")
print(f"exponent with that line     {line_exponent(C_line):.2f}")
print(f"line volume, exponent zero  {line_limit/1e9:.2f} uL")
print("success")
```

Printed output:

```
film thickness h            10 um
blister radius a            300 um
excess pressure p           0.15 MPa
interface energy            0.050 J/m^2
silicon C11, C12, C44       166, 64, 80 GPa
averaged plate modulus B    155.8 GPa
averaged Poisson ratio      0.159
bending stiffness D         12.99 uJ
blister volume V            1.378e+05 um^3
central deflection w0       1.462 um
ratio w0/h                  0.146
ratio h/a                   0.0333
strain energy               10.33 nJ
edge bending stress         101 MPa
G at start                  0.1096 J/m^2
G at start, converted       0.00684 eV/A^2
radius after 10% growth     330 um
G there, fixed pressure     0.1605 J/m^2
G there, fixed volume       0.0512 J/m^2
computed exponent, fixed p  4.0000
computed exponent, fixed V  -8.0000
critical radius, fixed p    246.5 um
arrest radius, fixed V      330.9 um
overshoot bound, fixed V    370.4 um
Neglected effects
root give: G at fixed p     +13.7 %
root give: G at fixed V     -16.4 %
root give: exponent, p      3.87
root give: exponent, V      -7.82
stretching: G at fixed p    -1.08 %
assumed film prestress      10 MPa
prestress: G at fixed p     -5.5 %
rim G, lowest vs mean       -9.3 %
rim G, highest vs mean      +9.3 %
assumed modulus loss        60 ppm/K
assumed temperature rise    100 K
warming: G at fixed p       +0.60 %
water bulk modulus          2.2 GPa
supply line volume          1.0 uL
exponent with that line     -4.03
line volume, exponent zero  4.04 uL
success
```
